Where and when an isotropically etched sinusoidal oxide surface first sharpens

**Result**

An oxide surface y = A cos(kx) is etched at one uniform rate in all directions. Let d be the etched depth, measured along the surface normal. The surface stays smooth until

d = R = 1/(A k²),

which is the initial radius of curvature at a crest. At that depth it becomes singular at every crest and nowhere else.

The word "cusp" needs care here. At d = R the curvature at the crest is infinite, but the tangent is still continuous. For d > R the crest is a ridge with a finite angle. A cusp in the strict sense, with zero angle, never forms.

**Model and conventions**

The oxide fills y < h(x) and the liquid lies above it, with

h(x) = A cos(kx), A > 0, k = 2π/L,

where L is the period. Crests are at x = 0, ±L, and so on, and troughs lie halfway between. I write s = kx for the phase and a = Ak for the greatest initial slope, so that

h′ = −a sin s, R = 1/(A k²) = 1/(a k).

The rate v is assumed independent of direction, position, curvature and time, so d = vt. The oxide is homogeneous and thick enough not to be etched through. The algebra is purely geometric and holds in any unit of length, the bohr included.

**The etched surface from its definition**

The etchant reaches a solid point first from the nearest point of the original liquid. The straight segment between the two lies in the solid, since otherwise it would contain a nearer liquid point. A solid point (X, y) therefore survives to depth d if the disc of radius d around it contains no original liquid. The top of this disc at position x has height y + √(d² − (X−x)²), which must not exceed h(x). The highest surviving point at X is therefore

Y(X) = min g(x) over |x − X| ≤ d, g(x) = h(x) − √(d² − (X−x)²).

To find the minimum, differentiate:

g′(x) = h′(x) − (X−x)/√(d² − (X−x)²).

At the left end, x = X − d, g′ tends to −∞. At the right end it tends to +∞. The minimum is therefore inside the interval, where g′ = 0. With u = X − x this condition reads h′ = u/√(d² − u²), so u has the sign of h′. Squaring gives u²(1 + h′²) = d²h′², hence

u = d h′/√(1 + h′²), √(d² − u²) = d/√(1 + h′²).

The surface point fed by the original point x is then

X = x + d h′/√(1 + h′²), Y = h − d/√(1 + h′²). (1)

This is a displacement by d along the unit normal (h′, −1)/√(1 + h′²), which points into the solid. Below a crest these normals converge; below a trough they spread.

**Where normals meet on the crest axis**

For the sinusoid, the first part of (1) is

X = x − d a sin s/√(1 + a² sin² s).

By symmetry the normals from x and −x meet on the axis X = 0. Setting X = 0 and using x = s/k and R = 1/(ak) gives the depth of meeting:

d = R f(s), f(s) = (s/sin s) √(1 + a² sin² s). (2)

Equation (2) also says that a sin s/√(1 + a² sin² s) = x/(R f). Substituting this gives the form used below:

X = x [1 − (d/R)/f(s)]. (3)

As s → 0, f → 1. For 0 < s < π the logarithmic derivative is

f′/f = 1/s − cot s + a² sin s cos s/(1 + a² sin² s)
= 1/s − cot s/(1 + a² sin² s).

For s < π/2, tan s > s gives cot s < 1/s, and the denominator only reduces the subtracted term. For s ≥ π/2, cot s is zero or negative. In both cases f′ > 0, so f rises from 1 at the crest to infinity at the trough. The earliest meeting is the limit s → 0, at d = R.

**Proof that no other part interferes**

It remains to show that the minimum of g selects the expected points. Take 0 < X < π/k, between a crest and the next trough. Suppose x lies outside this half period. Reflecting it about the crest axis or the trough axis leaves h unchanged and brings x closer to X, which lowers g. Repeated reflection puts x between 0 and π/k, so the minimizer lies there.

It is not at an end of the half period. Where these ends lie within reach of the disc, g′(0) has the sign of −X and g′(π/k) the sign of π/k − X, so g falls on entering the half period from either end. The minimizer is a stationary point and obeys (3).

Since X > 0, equation (3) requires f(s) > d/R. On that range both factors in (3) are positive, x rises and the bracket rises. X therefore increases strictly with x, and only one x belongs to each X.

- For d ≤ R the condition f(s) > d/R holds for all 0 < s < π. No original point between crest and trough is lost.
- For d > R, points with |s| < s_d are lost, where f(s_d) = d/R. The root in (0, π) is unique because f is monotonic.

Smoothness follows from the derivative of (1),

dX/dx = 1 + d h″/(1 + h′²)^(3/2). (4)

By (3) it is positive for 0 < s < π when d ≤ R. At the trough it equals 1 + d/R, and at the crest 1 − d/R. It first vanishes at d = R, at the crest alone. Wherever it is positive, x is a smooth function of X and the surface is smooth.

**Crest and trough curvature**

Differentiating Y in (1) gives dY/dx = h′ dX/dx, so

dY/dX = h′(x). (5)

Each surviving point keeps its original slope. At the crest h″ = −1/R, so

d²Y/dX² = h″/(dX/dx) = −(1/R)/(1 − d/R) = −1/(R − d).

The same step at the trough, with h″ = +1/R, gives +1/(R + d). The crest radius therefore shrinks as R − d while the trough radius grows as R + d.

**Shape at onset**

At d = R, using Ra = 1/k,

X = (1/k)[s − sin s/√(1 + a² sin² s)].

For small s, sin s ≈ s − s³/6 and 1/√(1 + a² sin² s) ≈ 1 − a²s²/2. The linear terms cancel, leaving

X ≈ c x³, c = k²(1 + 3a²)/6.

From (5), dY/dX ≈ −x/R, and dX ≈ 3c x² dx. Integration from the crest gives Y − Y(0) ≈ −3c x⁴/(4R). Replacing |x| by (|X|/c)^(1/3),

Y − Y(0) ≈ −[3/(4R)] c^(−1/3) |X|^(4/3). (6)

The slope vanishes as |X|^(1/3), so there is no corner yet. The curvature diverges as |X|^(−2/3).

**Ridge after onset**

For d > R the points s = s_d and s = −s_d arrive together at X = 0 with opposite slopes. The flank slope m and the angle θ inside the solid are

m = a sin s_d, θ = π − 2 arctan m. (7)

Near s = 0, f ≈ 1 + s²(1 + 3a²)/6. Setting this equal to d/R gives the leading behaviour just after onset:

m ≈ a √[6(d/R − 1)/(1 + 3a²)]. (8)

The corner opens continuously from zero slope, with a square-root law. As d grows, s_d increases from 0 towards π, so m rises to a at s_d = π/2 and then falls. By (2), the sharpest ridge occurs at

d = (π/2) R √(1 + a²),

with angle π − 2 arctan a. This is greater than zero for any finite a, which excludes a zero-angle cusp.

**Relief, and the late limit**

At fixed X, the derivative of the minimum with respect to d comes only from the explicit d in g, because g′ = 0 there:

∂Y/∂d = −d/√(d² − u²) = −√(1 + h′²).

A sloping flank thus recedes vertically faster than a flat place. Before onset, crest and trough are both flat and recede equally, so the peak-to-valley height H stays at 2A. After onset the ridge recedes at the rate of its flanks, and

dH/dd = 1 − √(1 + a² sin² s_d) < 0.

The height itself follows from (1) and (2). The ridge is at A cos s_d − R s_d/sin s_d and the trough at −A − d, so

H = A(1 + cos s_d) + d − R s_d/sin s_d. (9)

Just after onset, dH/dd ≈ −m²/2. Inserting (8) and integrating gives

2A − H ≈ 3a²R(d/R − 1)²/[2(1 + 3a²)].

The loss of height is quadratic in the excess depth, whereas the slope grows as its square root. Peak-to-valley height is therefore an insensitive indicator of onset.

For d much larger than both πR and L, put s_d = π − δ. Then f ≈ π/δ, so δ ≈ πR/d and m ≈ aδ = L/(2d). In (9), R s_d/sin s_d = d/√(1 + m²) ≈ d − dm²/2, while A(1 + cos s_d) ≈ Aδ²/2 is smaller than dm²/2 by the factor R/d. Hence

H ≈ L²/(8d).

The late surface consists of shallow arcs of radius close to d, and its height no longer depends on A.

**Implementation**

1. Compute k, a and R. If d ≤ R, set s_d = 0. Otherwise solve f(s) = d/R on (0, π) by bisection.
2. Evaluate (1) for s from s_d to π, and mirror the result about the crest axis.
3. Do not plot the points with |s| < s_d. Equation (3) puts them on the wrong side of the crest axis, where they form a false loop.

**Other profiles**

The onset rule extends to any smooth periodic single-valued profile with a convex part. At a stationary point of g,

g″ = h″ + (1 + h′²)^(3/2)/d.

If d is below the smallest convex radius of curvature, g″ > 0 at every stationary point. All of them are then minima, and two minima would need a maximum between them, so there is only one. The surface is smooth until d equals that smallest radius, when (4) vanishes. Undercut profiles are not covered, because h(x) is then not single-valued.

Uniform growth into the liquid is the same problem with solid and liquid exchanged. For the sinusoid, the singularity then forms at the troughs, at thickness R.

**Worked example**

Take a grating with L = 400 nm and A = 40 nm, etched at 3.0 nm/min. Then

k = 2π/400 = 0.015708 nm⁻¹,
a = 40 × 0.015708 = 0.6283,
R = 1/(40 × 0.015708²) = 101.3 nm (1013 Å),
t = 101.3/3.0 = 33.8 min.

At onset the trough lies A + R = 141.3 nm below the original mean plane, so the oxide must extend deeper than that. At d = 0.90R the crest radius is 10.13 nm and the trough radius 192.5 nm, while the relief is still 80 nm.

At d = 1.20R the root is s_d = 0.7559. The flank slope is 0.6283 × sin(0.7559) = 0.431, and the ridge angle is 133.4°. Further values are:

d/R | angle | relief
1.05 | 154.2° | 79.93 nm
1.50 | 119.1° | 75.09 nm
2.00 | 116.1° | 66.16 nm

At 1.05R the faces already meet at a clear angle, yet only 0.07 nm of height has been lost. The sharpest ridge, 115.7°, occurs at d = 188 nm.

Equation (1), with the lost points removed, was tested against direct numerical minimization of g at d/R = 0.6, 1.0, 1.5 and 2.5. The largest height difference was 5.7 × 10⁻¹⁴ nm. At onset, the drops computed at X = 0.001 and 0.01 nm give an exponent of 1.3333, and the coefficient in (6) is 0.1653 nm^(−1/3) both by formula and by minimization. These distances test the mathematics; they are far below atomic size. For d/R − 1 = 0.003 the computed slope is 0.05698, against 0.05704 from (8).

**Comparison with real oxide etching**

The example is set in the regime of thermal SiO₂ in dilute HF near 298 K, for which a few nm/min is a rough typical rate. Near a sharp crest, the assumption that the rate does not depend on curvature needs the closest look; with the rate law assumed below it gives the largest change of shape among the effects estimated here. How strongly the real etch rate depends on curvature is not derived here; the following is a model estimate with an assumed rate law. If a convex surface of curvature κ recedes, its area shrinks, which releases an energy γΩκ per SiO₂ unit. Here γ is the surface energy and Ω the volume per unit. If all of this energy lowers the reaction barrier, the local rate gains a factor exp(ℓκ), with

ℓ = γΩ/(k_B T) = 0.6 × 0.0453/0.02568 ≈ 1.1 nm,

where γ = 0.6 eV/nm² is a rough input. Solving the surface evolution with this factor, at a nominal depth vt = R, gives a crest radius of about 20 nm instead of zero and a relief of about 77 nm instead of 80 nm. The singular crest is thus replaced by a rounded one, and R marks the depth at which the ideal model first becomes singular, not a sharp event in this extended one. If only part of the energy lowers the barrier, ℓ is smaller in proportion.

The radius is much larger than ℓ, which a scaling estimate explains. At a depth τ before onset, the ideal crest has radius τ. Its sharp part extends to x² ~ τ/(Rc), where the cubic and linear terms of X are equal, so its width is X ~ τx/R. Near the flat crest the capillary term acts as diffusion, ∂h/∂d ≈ ℓ ∂²h/∂X², and smooths a width √(ℓτ) in the remaining depth. Equating the widths gives

τ ~ √(ℓR³c) = √[ℓR(1 + 3a²)/(6a²)] ≈ 10 nm.

This is an order-of-magnitude estimate, about half the computed radius, and it does not mark a depth at which rounding begins. With ℓ ≈ 1.1 nm the departure from the ideal law builds up gradually: the crest radius is about 55 nm instead of 51 nm at vt = 0.5R and 39 nm instead of 30 nm at 0.7R, and the relief has already fallen to about 78.9 nm at 0.5R. The scaling estimate predicts that, for small ℓ, the crest radius at vt = R scales as √ℓ.

The other effects estimated here are smaller or leave the shape unchanged:

- Six HF are taken as consumed per SiO₂. With a bulk concentration of 0.3 mol/L and a diffusivity of 1.5 × 10⁻⁹ m²/s, the HF concentration changes across the 80 nm relief by about 2 × 10⁻⁶ of its bulk value, which is negligible.
- With a rough activation energy of 0.3 eV, the rate changes by 0.3/(0.02568 × 298) ≈ 0.04, or about 4 percent, per kelvin. A change of one kelvin moves the onset time by about 1 min but not the depth R, provided the temperature is uniform over the surface.
- An SiO₂ unit is about 0.36 nm across, so a smaller crest radius has no continuum meaning. With the full ℓ ≈ 1.1 nm assumed above, capillary rounding acts well before that scale is reached; if only a small part of the energy lowers the barrier, this need not hold.

Oxide whose etch rate varies with depth or position, through doping, damage or layering, lies outside the derivation. So does any surface whose troughs have reached the substrate. The remaining computed values are in the numerical output.

Computed values

```
period: 400 nm
amplitude A: 40 nm
initial peak-to-valley height: 80 nm
wave number k: 0.015708 1/nm
greatest initial slope a: 0.6283 (no unit)
onset depth R: 101.32 nm = 1013.2 angstrom
etch rate (rough): 3.0 nm/min
onset time: 33.8 min
oxide needed below mean plane at onset: 141.3 nm
largest offset-curve error: 5.7e-14 nm
before onset: d/R, crest radius, trough radius, relief (nm)
  0.50  50.66  151.98  80.00
  0.90  10.13  192.51  80.00
crest exponent at onset, measured: 1.3333 (no unit)
crest coefficient, formula: 0.1653 nm^(-1/3)
crest coefficient, measured: 0.1653 nm^(-1/3)
after onset: d/R, phase (rad), slope, angle (deg), relief (nm)
  1.05  0.3728  0.2288  154.2  79.93
  1.20  0.7559  0.4310  133.4  79.03
  1.50  1.2098  0.5878  119.1  75.09
  2.00  1.6855  0.6242  116.1  66.16
early ridge test, d/R - 1: 0.003 (no unit)
early ridge slope, measured: 0.05698 (no unit)
early ridge slope, law: 0.05704 (no unit)
depth of sharpest ridge: 188.0 nm
sharpest ridge slope, measured: 0.6283 (no unit)
sharpest ridge angle: 115.7 deg
neglected effects (rough inputs)
temperature: 298 K, kT: 0.02568 eV
oxide density: 2.2 g/cm3
surface energy: 0.6 eV/nm2
volume per SiO2 unit: 0.0453 nm3
size of SiO2 unit: 0.36 nm
capillary length: 1.06 nm
crest radius at d = R with capillarity: 20.5 nm
relief at d = R with capillarity: 76.9 nm
HF concentration: 0.3 mol/L
HF diffusivity: 1.5e-09 m2/s
HF depletion across relief: 2.0e-06 of bulk value
activation energy: 0.3 eV
rate change per kelvin: 3.9 percent
onset time shift per kelvin: 1.3 min
```
